# Why Born scattering fails for vacancies, and what potential misalignment does

## The situation

A first-principles calculation of defect-limited mobility can start from two supercells, one pristine and one with the defect. The difference of their potentials, $V$, is placed between pristine Bloch states, and the golden rule turns $|\langle k'|V|k\rangle|^2$ into a scattering rate. This is the Born approximation. For a vacancy the potential difference is several electronvolts or more in the hole, where the pristine Bloch state has a large amplitude and the true scattering state has almost none. The matrix element then measures a wave that is not there.

A second difficulty concerns the zero of energy. The two supercell potentials are each defined up to a constant. If the constants are matched badly, $V$ contains a plateau $\Delta$ throughout the supercell. A constant on the whole crystal scatters nothing, but a plateau cut off at the supercell boundary does.

Both effects can be followed on the $\pi$ band of graphene, where a vacancy removes one orbital. The model has orthogonal orbitals, nearest-neighbour hopping $-t$ and site energy zero, so that energies $E$ are measured from the Dirac point. I take $E>0$, static, dilute and uncorrelated vacancies, and equal numbers of them on the two sublattices.

## One vacancy, many Born amplitudes

Let $|0\rangle$ be the removed orbital and $P_0=|0\rangle\langle 0|$. Cut its bonds and leave the orphan orbital at an arbitrary energy $\varepsilon$:

$$H_{\rm def}=(1-P_0)H(1-P_0)+\varepsilon P_0 .$$

Expanding the product, and using $P_0HP_0=0$ because the site energy is zero, gives

$$V=H_{\rm def}-H=-(HP_0+P_0H)+\varepsilon P_0 .$$

Between two pristine states of the same energy, $H$ acts on either side as $E$, so

$$\langle k'|V|k\rangle=(\varepsilon-2E)\,\langle k'|0\rangle\langle 0|k\rangle .$$

The orphan orbital is disconnected from the crystal, and $\varepsilon$ has no physical meaning for transport. Yet the Born amplitude depends on it. Alternatively, the vacancy can be described as an on-site barrier $V=UP_0$ with $U\to\infty$. The Born amplitude is then $U$, which diverges.

A Kohn–Sham potential is a definite function once its reference is fixed, so it has no free parameter $\varepsilon$. The weakness remains: the Born element weighs the potential in the hole with a wave that the vacancy expels.

## The amplitude with multiple scattering

The scattering state obeys $|\psi\rangle=|k\rangle+G_0V|\psi\rangle$, where $G_0=(E+i0^+-H)^{-1}$; its element on the removed site is written $G_0(E)$. For cut bonds, the Schrödinger equation on the orphan site reads $(E-\varepsilon)\langle0|\psi\rangle=0$. Hence $\langle0|\psi\rangle=0$ for $E\neq\varepsilon$, and two of the three terms of $V|\psi\rangle$ vanish:

$$V|\psi\rangle=-|0\rangle\langle0|H|\psi\rangle\equiv s\,|0\rangle .$$

Thus $|\psi\rangle=|k\rangle+sG_0|0\rangle$. Projecting on the empty site gives $0=\langle0|k\rangle+sG_0(E)$, which fixes $s$. The result is

$$\langle k'|V|\psi\rangle=T\,\langle k'|0\rangle\langle0|k\rangle,\qquad T=-\frac{1}{G_0(E)} .$$

The energy $\varepsilon$ has dropped out. For the on-site barrier, $\langle0|\psi\rangle=\langle0|k\rangle+G_0(E)U\langle0|\psi\rangle$, so $T=U/[1-UG_0(E)]$, which tends to the same $-1/G_0(E)$ as $U\to\infty$.

### Why higher Born orders do not help

For the barrier the Born series is geometric and converges for $|UG_0(E)|<1$. A vacancy lies outside this range.

For cut bonds with $\varepsilon=0$ the potential is finite, so convergence must be examined through the eigenvalues $\lambda$ of $G_0V$. Write $|h\rangle=H|0\rangle$, so that $V=-(|h\rangle\langle0|+|0\rangle\langle h|)$, and let $x=EG_0(E)$. From $G_0H=EG_0-1$,

$$\langle0|G_0|h\rangle=x-1,\qquad \langle h|G_0|h\rangle=E(x-1).$$

An eigenvector with components $\alpha=\langle0|\phi\rangle$ and $\beta=\langle h|\phi\rangle$ satisfies

$$\lambda\alpha=(1-x)\alpha-G_0(E)\beta,\qquad \lambda\beta=E(1-x)\alpha+(1-x)\beta .$$

The determinant condition is $(1-x-\lambda)^2=-x(1-x)$, or

$$\lambda=(1-x)\pm\sqrt{-x(1-x)} .$$

The product of the two roots is $1-x$. Near the Dirac point the real part of $x$ is negative, so $|1-x|>1$ and at least one root exceeds one in modulus. The series diverges although no element of $V$ exceeds $t$ in modulus. At $E=0.2$ eV, with the parameters below, the larger modulus is 1.10.

## How large the error is

### Green function and rate

With $\hbar v=\sqrt3\,ta/2$ and cell area $A_c=\sqrt3a^2/2$, the two Dirac cones give a density of states per site and spin

$$\rho(E)=\frac{A_c|E|}{2\pi(\hbar v)^2}=\frac{|E|}{\sqrt3\,\pi t^2}.$$

The imaginary part of $G_0(E)$ is $-\pi\rho$. The real part is the principal value of $\int d\epsilon\,\rho(\epsilon)/(E-\epsilon)$. Since $\rho$ is even, pairing $\pm\epsilon$ and cutting the linear law at $\Lambda$ gives

$$\frac{2E}{\sqrt3\pi t^2}\,{\rm P}\!\!\int_0^\Lambda\!\frac{\epsilon\,d\epsilon}{E^2-\epsilon^2}\simeq-\frac{2E}{\sqrt3\pi t^2}\ln\frac{\Lambda}{|E|}\qquad(|E|\ll\Lambda).$$

The cutoff stands for the rest of the band. The choice $\Lambda=3t$ gives $-0.0373$ eV$^{-1}$ at 0.2 eV, and the full lattice gives $-0.0374$ eV$^{-1}$.

A normalized Bloch state has weight $1/(2N_c)$ on a site of a crystal with $N_c$ cells. For $n_c$ vacancies per cell there are $n_cN_c$ scatterers and $2N_c\rho$ final states per unit energy. The golden rule with $T$ in place of $V$ gives the width

$$\Gamma=\frac{\hbar}{\tau}=2\pi\,n_cN_c\,\frac{|T|^2}{4N_c^2}\,2N_c\rho=\pi n_c\rho|T|^2 .$$

The probability does not depend on the final direction. Final velocities at $k'$ and $-k'$ cancel, so there is no scattering-in correction, and $\tau$ is also the transport time. With spin and valley included, the density of states is $g=2E/[\pi(\hbar v)^2]$ and the carrier density is $n=E^2/[\pi(\hbar v)^2]$. From $\sigma=e^2gv^2\tau/2$ it follows that

$$\mu=\frac{\sigma}{ne}=\frac{e\,v^2\tau}{E}.$$

### Numbers

Take rough graphene parameters, $t=2.7$ eV and $a=0.246$ nm, a Fermi energy of 0.2 eV ($n=3.9\times10^{12}$ cm$^{-2}$) and $10^{12}$ vacancies per cm$^2$, or $n_c=5.24\times10^{-4}$. The lattice gives $G_0=-0.0374-0.0159i$ eV$^{-1}$, hence $|T|=24.6$ eV. Then

$$\Gamma=\pi(5.24\times10^{-4})(0.00505\ {\rm eV^{-1}})(24.6\ {\rm eV})^2=5.0\ {\rm meV},$$

so $\tau=0.13$ ps. With $\hbar v=0.575$ eV nm, the mobility is about 5000 cm$^2$/Vs. Here $n$ is the density of the pristine band at this Fermi energy. Electrons held in vacancy states near the Dirac point are not counted, so a mobility defined with the total induced charge would differ.

The Born approximation for the same vacancy with cut bonds and $\varepsilon=0$ has amplitude $-2E=-0.40$ eV. Its mobility is too large by $(24.6/0.40)^2\approx3800$, at $1.9\times10^7$ cm$^2$/Vs. An on-site barrier gives the following mobilities in cm$^2$/Vs:

| $U$ (eV) | Born | T-matrix |
|---:|---:|---:|
| 1 | $3.02\times10^6$ | $3.25\times10^6$ |
| 10 | 30,000 | 58,000 |
| $-10$ | 30,000 | 13,000 |
| 100 | 300 | 7500 |

At 1 eV the two agree within 8 %. At $\pm10$ eV Born cannot see the sign of the potential, whereas the T-matrix separates the two cases by more than a factor of four. At 100 eV Born overestimates the rate by a factor of 25. Its rate equals the vacancy rate at $|U|=|T|=24.6$ eV, but this agreement is accidental: the series is then at its limit of convergence.

The use of an independent-vacancy rate was tested on lattices of 9801 cells with 10 randomly deleted sites, averaged over eight samples. At 0.3 eV with a broadening of 0.08 eV, the self-energy extracted from the averaged Green function was $7.5-5.6i$ meV. The dilute formula $n_cT/2$ gives $7.4-5.6i$ meV. The modulus of the difference is 1.1 % of the modulus of the dilute value, at about twice the vacancy density of the example. The statistical error of the eight-sample average was not determined.

## What misalignment does

### In the Born approximation

Let the supercell have $N_s$ sites, and let $W=N_s\Delta$. Suppose that the cell is small compared with the electron wavelength and that its side is a multiple of three lattice constants. The phases of the plateau then sum to zero between valleys, and $\Delta$ acts only within a valley.

Consider a defect of site amplitude $U$ on sublattice A. For scattering through an angle $\theta$, the A components of the two spinors contribute a relative phase $e^{i\chi}$, with $|\chi|=\theta$, and the B components contribute 1. In units of $1/(2N_c)$, the intravalley amplitude is

$$M=Ue^{i\chi}+\frac W2(1+e^{i\chi}),$$

$$|M|^2=U^2+UW(1+\cos\theta)+\frac{W^2}{2}(1+\cos\theta).$$

The transport rate weighs this with $1-\cos\theta$. The angular average of $(1+\cos\theta)(1-\cos\theta)$ is $1/2$, so the intravalley part becomes $U^2+UW/2+W^2/4$. The intervalley part is $U^2$. Half of the final states lie in each valley, hence

$$\Gamma_{\rm Born}\propto U^2+\frac{UW}{4}+\frac{W^2}{8}.$$

The relevant quantity is $N_s\Delta$, not $\Delta$. In a $6\times6$ cell with 72 sites, a misalignment of 0.1 eV gives $W=7.2$ eV. For cut bonds, $U$ is replaced by $-0.40$ eV, and the rate grows by

$$\frac{0.16-0.72+6.48}{0.16}=37 .$$

Direct integration over the Fermi contour gives a factor of 36: the mobility falls from $1.9\times10^7$ to $5.3\times10^5$ cm$^2$/Vs. In a $12\times12$ cell with the same $\Delta$ it falls to $3.5\times10^4$ cm$^2$/Vs. The larger supercell has made the false scatterer stronger, and the calculated mobility says almost nothing about the vacancy.

A related error arises if the mean of the defect potential is set to zero. For an on-site defect this means $\Delta=-U/N_s$. The shift shrinks as the cell grows, but $W=-U$ does not, and the Born rate is multiplied by $1-1/4+1/8=7/8$. For $U=10$ eV at the Fermi energy of 0.2 eV, the factor is 0.88 in both the $6\times6$ and the $12\times12$ cell. Agreement between these two cells would therefore look like convergence to the wrong value. The factor reaches 0.95 in a $48\times48$ cell, where $k_F$ times the cell length is 4.1 and the plateau scatters mainly forward.

### In the T-matrix

Multiple scattering does not repair a wrong reference, because the plateau is part of the $V$ that is summed. With cut bonds, the full supercell T-matrix gives these mobilities in cm$^2$/Vs:

| $\Delta$ (eV) | $6\times6$ | $12\times12$ |
|---:|---:|---:|
| $-0.1$ | 7400 | 6400 |
| 0 | 5000 | 5000 |
| $+0.1$ | 2900 | 2500 |

The aligned result is the same in both cells. A misalignment of 0.1 eV changes the $6\times6$ mobility by $+49$ % or $-41$ %. Linear interpolation between these $6\times6$ values suggests roughly 4 to 5 % for 10 meV in that cell.

The sign can be understood by treating a weak potential $u_r$ around the vacancy as part of the host. To first order, the Green function of the site to be removed is

$$\tilde G_0=G_0(E)+\sum_r G_0(0,r)\,u_r\,G_0(r,0),$$

and removal gives the site amplitude $-1/\tilde G_0$. This leaves out direct scattering from $u_r$ and its distortion of the incoming wave. Near the Dirac point the large elements $G_0(0,r)$ connect opposite sublattices. They are nearly real and symmetric, so their products are positive. A positive $\Delta$ therefore raises the negative real part of $G_0(E)$ towards zero and increases $|T|$; a negative $\Delta$ does the opposite. Both misaligned mobilities are lower in the larger cell. The change of $\tilde G_0$ and the direct scattering from the plateau both depend on the cell size, and their contributions were not separated.

## Real graphene

The vacancy density represents deliberately damaged graphene; clean sheets have far fewer. The most serious simplification is the undisturbed surroundings of the hole. Real vacancies reconstruct, carry dangling $\sigma$ orbitals, and can be charged or magnetic. None of this is in the model, but a shift $u$ of the three neighbouring sites indicates the sensitivity. The equation of motion on the central site, $EG_0(E)+3tG_0(b,0)=1$, gives $G_0(b,0)\simeq1/(3t)$ for each neighbour $b$. The sum above is then $u/(3t^2)$. For $u=1$ eV it is $0.0457$ eV$^{-1}$, so

$$\tilde G_0\simeq0.0083-0.0159i\ {\rm eV^{-1}} .$$

The value of $|\tilde G_0|^2$ is about five times smaller than $|G_0|^2$, and the rate is about five times larger. The full T-matrix confirms this, with a mobility of 980 cm$^2$/Vs. The 5000 cm$^2$/Vs of the bare model is thus no prediction for a real vacancy.

Second-neighbour hopping adds a band energy $-t_2|f|^2/t^2$ relative to the Dirac point, where $\pm|f|$ are the nearest-neighbour bands. Near $E=0$ this changes $G_0$ by about $-t_2/t^2$. For $t_2=0.1$ eV the change is $-0.014$ eV$^{-1}$, and the computed electron scattering rate is multiplied by 0.58 at a broadening of 0.03 eV, or 0.57 without broadening. For holes at $E=-0.2$ eV the real part of $G_0$ is positive and the same term partly cancels it, which roughly doubles the rate. The opposite sign of $t_2$ exchanges the roles of electrons and holes. The asymmetry of the real $\pi$ bands changes sign across the zone and is not one term of this form, so the estimate gives the possible size of the effect, not which carrier scatters more.

The other effects estimated here are smaller. With the pristine density of states, thermal smearing at 300 K lowers the conductivity by 2 % at fixed carrier density. Acoustic phonons, with a rough deformation potential of 20 eV and a sound velocity of 20 km/s, would alone give 30,000 cm$^2$/Vs. Adding inverse mobilities lowers 5000 to about 4300 cm$^2$/Vs. The radius of the Fermi contour varies by 2.4 %. The product of $k_F$ and the mean free path is 40, which supports the Boltzmann picture; localization is not treated.

## What to do

1. **Check whether Born can be used.** Compute the eigenvalues of $G_0V$ at the carrier energy in a localized basis. If all moduli are well below one the series converges, but the first two orders should still be compared, since the first can be small by cancellation. A modulus above one rules out the series, unless its eigenvector lies in a block that symmetry decouples from the carriers, such as the $\sigma$ orbitals of a planar sheet. A small Born element is no evidence of weak scattering, as the cut bonds show.

2. **Solve for the T-matrix.** With $V$ and $G_0$ in the same localized basis, $T=(1-VG_0)^{-1}V$ needs a matrix only as large as the range of $V$. The potential near the vacancy must be accurate, since a shift of $+1$ eV there, close to a resonance, raised the rate fivefold, while $-1$ eV lowers it to about a quarter.

3. **Align before truncating.** For a neutral defect with a short-ranged potential, match the potentials far from the defect and verify that $V$ vanishes at the supercell boundary. A charged defect has a long-range tail that must be treated separately. Do not impose a zero mean on $V$.

4. **Vary the reference as well as the cell.** Repeat the calculation with $V$ shifted by the estimated alignment uncertainty, and quote the resulting spread of mobility. Unitarity cannot replace this step. For any Hermitian $V$, the T-matrix obeys $T-T^\dagger=T^\dagger(G_0-G_0^\dagger)T$, whether or not $V$ is aligned.

The complete values are listed in the numerical output below.

## Computed results

```
hopping t = 2.7 eV, lattice constant = 0.246 nm
Fermi energy = 0.2 eV, hbar*v = 0.5752 eV nm
carrier density = 3.852e+12 cm^-2
vacancy density = 1.0e+12 cm^-2 = 5.241e-04 per cell
G0 lattice = -0.03736 -0.01590i 1/eV
G0 low-energy form = -0.03732 -0.01584i 1/eV
density of states per site and spin = 0.00505 1/eV
vacancy T = 22.66 -9.64i eV, |T| = 24.63 eV
Born amplitude, cut bonds, orphan at 0 = -0.40 eV
on-site series converges for |U| below 24.63 eV
largest |eigenvalue| of G0V, cut bonds = 1.0963
vacancy width hbar/tau = 5.044 meV
vacancy lifetime = 0.1305 ps
vacancy mobility, T-matrix = 4978 cm2/Vs
on-site U (eV): mobility Born, T-matrix (cm2/Vs)
       1: 3.019e+06, 3.25e+06
      10: 3.019e+04, 5.774e+04
     -10: 3.019e+04, 1.261e+04
     100: 301.9, 7536
random lattice: 8 samples, 10 vacancies in 9801 cells
  at energy 0.3 eV with broadening 0.08 eV
  self-energy, lattice = 7.487 -5.584i meV
  self-energy, T-matrix = 7.389 -5.555i meV
  relative deviation = 1.1 %
cell, Delta (eV), Ns*Delta (eV): mobility Born, T-matrix (cm2/Vs)
  6x6, -0.1, -7.2: 4.26e+05, 7394
  6x6, +0.0, +0.0: 1.887e+07, 4978
  6x6, +0.1, +7.2: 5.308e+05, 2930
  12x12, -0.1, -28.8: 3.341e+04, 6419
  12x12, +0.0, +0.0: 1.887e+07, 4978
  12x12, +0.1, +28.8: 3.547e+04, 2460
zero-mean alignment, on-site U = 10 eV: Born rate ratio
  6x6 at 0.02 eV: 0.8750
  6x6 at 0.2 eV: 0.8771, kF*length = 0.51
  12x12 at 0.2 eV: 0.8779, kF*length = 1.03
  24x24 at 0.2 eV: 0.8899, kF*length = 2.05
  48x48 at 0.2 eV: 0.9537, kF*length = 4.11
neighbours shifted by 1 eV: mobility = 983 cm2/Vs
second-neighbour hopping 0.1 eV: rate ratio = 0.582
300 K smearing: conductivity ratio = 0.979
300 K chemical potential = 0.1944 eV, kT = 0.0259 eV
phonon inputs: 20 eV, 20 km/s (rough)
acoustic-phonon mobility at 300 K = 30387 cm2/Vs
contour warping (max-min)/mean = 2.43 %
kF times mean free path = 39.6
```
